\section*{Coulomb $s$ states: singular first-order functions and the Pauli scheme at order $1/c^4$}

\subsection*{Conventions}
Hartree atomic units are used, with $c=1/\alpha$, a static nucleus and energies measured from $mc^2$. The Dirac spinor is $(\varphi,\alpha\xi)$, so that
\begin{equation}
\boldsymbol\sigma\cdot\mathbf p\,\xi=(E-V)\varphi,\qquad
[2+\alpha^2(E-V)]\,\xi=\boldsymbol\sigma\cdot\mathbf p\,\varphi .
\label{dirac}
\end{equation}
Subscripts 0, 2, 4 label coefficients of $\alpha^0,\alpha^2,\alpha^4$. First-order functions are fixed up to a multiple of $\varphi_0$.

\subsection*{Statement}
Let $V=-Z/r$ and let $\varphi_0$ be a bound $s$ state.

(a) The geometric series of $[1+\alpha^2(E-V)/2]^{-1}$ converges for $r>r_c$ and diverges for $r\le r_c$, where
\begin{equation}
r_c=\frac{Z\alpha^2}{2-\alpha^2E}=\frac{Z\alpha^2}{2}+O(\alpha^4).
\label{rc}
\end{equation}

(b) As $r\to0$, the large component and the renormalised Pauli function $\Phi$ have the corrections
\begin{equation}
\varphi_2=-\frac{Z^2}{2}\ln r\;\varphi_0(0)+O(1),\qquad
\Phi_2=\frac{Z}{4r}\,\varphi_0(0)+O(\ln r).
\label{sing}
\end{equation}

(c) For $1s$, replace the Coulomb potential inside a radius $R$ by the finite core (\ref{core}) below. The first-order Pauli term $A=\langle\varphi_0|H_4\varphi_0\rangle$ and the second-order term $B=\langle\varphi_0|(H_2-E_2)\Phi_2\rangle$ then obey, as $R\to0$,
\begin{equation}
B=-\frac{9Z^5}{32R}+O(Z^6|\ln ZR|),\qquad A=-B+E_4,\qquad E_4\to-\frac{Z^6}{16}.
\label{AB}
\end{equation}
Each term diverges, and their sum stays finite.

\subsection*{The smallest model: one ratio}
For $s_{1/2}$ put $\varphi=g(r)\chi$ and $\xi=i\sigma_r h(r)\chi$ with a constant spinor $\chi$. Equation (\ref{dirac}) becomes
\begin{equation}
g'=-[2+\alpha^2(E-V)]h,\qquad h'+\frac{2h}{r}=(E-V)g ,
\end{equation}
and the ratio $q=h/g$ obeys
\begin{equation}
q'+\frac{2q}{r}=(E-V)+q^2[2+\alpha^2(E-V)] .
\label{ric}
\end{equation}
For $V=-Z/r$ a constant $q$ solves this if $2q=Z(1+\alpha^2q^2)$ and $E=-Zq$. The root that stays finite as $\alpha\to0$ is, with $\gamma=\sqrt{1-Z^2\alpha^2}$,
\begin{equation}
q=\frac{1-\gamma}{Z\alpha^2},\qquad E=-\frac{1-\gamma}{\alpha^2},\qquad g\propto r^{\gamma-1}e^{-Zr}.
\label{exact}
\end{equation}
This is the $1s$ state: one upper and one lower radial function in a fixed ratio. Its expansion gives
\begin{equation}
E=-\frac{Z^2}{2}-\frac{Z^4\alpha^2}{8}-\frac{Z^6\alpha^4}{16}+\dots,\qquad
\varphi_2=-\frac{Z^2}{2}\ln r\;\varphi_0 .
\end{equation}

\subsection*{Proof of (a) and (b)}
(a) The series converges when $|\alpha^2(E+Z/r)/2|<1$. A bound state with $-2/\alpha^2<E<0$ satisfies the lower bound at every $r$. The upper bound gives (\ref{rc}).

(b) Insert $q=q_0+\alpha^2q_1+\alpha^4q_2+\dots$ in (\ref{ric}). Here $q_0=-\varphi_0'/(2\varphi_0)$, and the next order is
\begin{equation}
(r^2\varphi_0^2q_1)'=r^2\varphi_0^2\,[E_2+q_0^2(E_0-V)] .
\label{q1}
\end{equation}
The cusp condition $\varphi_0'(0)=-Z\varphi_0(0)$ gives $q_0(0)=Z/2$. Integration of (\ref{q1}) from 0 gives $q_1(0)=Z^3/8$. Writing $\varphi_2=f\varphi_0$, the equation for $g'$ yields
\begin{equation}
f'=-2q_1-(E_0-V)q_0=-\frac{Z^2}{2r}+O(1),
\label{f}
\end{equation}
which is the logarithm.

On positive-energy states write $\xi=X\varphi$, with $X=\tfrac12\boldsymbol\sigma\cdot\mathbf p+O(\alpha^2)$. The norm is $\langle\varphi|(1+\alpha^2X^\dagger X)\varphi\rangle$, so the renormalised function is $\Phi=(1+\alpha^2X^\dagger X)^{1/2}\varphi$. With $p^2\varphi_0=2(E_0-V)\varphi_0$,
\begin{equation}
\Phi_2=\varphi_2+\tfrac18p^2\varphi_0=F\varphi_0,\qquad F=f+\tfrac14(E_0-V).
\label{F}
\end{equation}
The term $-V/4=Z/(4r)$ proves (b).

\subsection*{The two Pauli terms}
$\Phi$ obeys $(H_0+\alpha^2H_2+\alpha^4H_4+\dots)\Phi=E\Phi$ with a Hermitian operator. Order $\alpha^2$ reads $(H_0-E_0)\Phi_2=-(H_2-E_2)\varphi_0$. Order $\alpha^4$, projected on $\varphi_0$, reads $E_4=A+B$. For a finite core, with matrix elements read as quadratic forms,
\begin{equation}
B=-\langle\Phi_2|(H_0-E_0)\Phi_2\rangle=-\tfrac12\int\varphi_0^2\,|\nabla F|^2\,d^3r .
\label{B}
\end{equation}
For the point charge $r^2F'^2\to Z^2/(16r^2)$ at small $r$, and the integral diverges.

\subsection*{Finite core and proof of (c)}
Let $s=r/R$. Set $w=(3s-s^3)/2$ for $s<1$ and $w=1$ for $s\ge1$. The model core is
\begin{equation}
V=-\frac{Z}{R}\,\frac{9-5s^2}{4}-\frac{Z^2}{2}(1-w^2)\quad(r<R),\qquad V=-\frac Zr\quad(r\ge R).
\label{core}
\end{equation}
$V$ is continuous, and the nodeless function with $\varphi_0'=-Zw\varphi_0$ is its exact ground state, with $E_0=-Z^2/2$ for every $R$. Hence $q_0=Zw/2$. Integrating (\ref{q1}), and the next order of (\ref{ric}), over all $r$ gives
\begin{equation}
E_2=-\langle q_0^2(E_0-V)\rangle,\qquad
E_4=-\langle 2q_1^2+2q_0q_1(E_0-V)+q_0^2E_2\rangle ,
\label{E4}
\end{equation}
with averages over the normalised $\varphi_0^2$.

Now scale lengths by $1/Z$, which sets $Z=1$ and leaves the parameter $x=ZR$. The core changes the norm integral by $O(x^4)$ and $E_2$ by $\delta=E_2+\tfrac18=O(x^2)$. Outside the core (\ref{q1}) gives
\begin{equation}
q_1=\frac18-\delta\left(\frac12+\frac1{2r}+\frac1{4r^2}\right),
\end{equation}
and inside $q_1=O(1)$. In (\ref{E4}) the inner region therefore contributes $O(x^2)$ and the $\delta$ terms $O(x^2|\ln x|)$. What remains is the point-charge value:
\begin{equation}
E_4\to-\left[\tfrac1{32}+\tfrac1{16}-\tfrac1{32}\right]=-\tfrac1{16}.
\end{equation}

By (\ref{f}) and (\ref{F}), $F'=-5s/(8x^2)+O(1/x)$ inside. Outside, the leading term is $-1/(4r^2)$, and its product with $-1/(2r)$ produces a logarithm. With $4\pi\varphi_0^2\to4$ at small $r$,
\begin{equation}
B=-\frac12\cdot4\left[\frac{5}{64x}+\frac{1}{16x}\right]+O(|\ln x|)=-\frac{9}{32x}+O(|\ln x|).
\end{equation}
Restoring $Z^6$ gives (\ref{AB}).

\subsection*{Numbers for Pb$^{81+}$}
Take $Z=$ 82 and an assumed core radius $R=$ 1.3 × 10⁻⁴ bohr. The results that contain $R$ are those of the model core.

For the point charge, (\ref{exact}) gives $E=$ −3733.0 hartree. The coefficient of order $\alpha^4$ contributes −53.9 hartree. The radius $r_c$ is 0.00199 bohr, which is larger than $R$. At the centre of the core $\alpha^2(E_0-V)/2=9Z\alpha^2/(8R)=$ 37.8, so the geometric series diverges there although $V$ is finite.

Evaluation of (\ref{B}) and (\ref{E4}) gives:

\begin{center}
\begin{tabular}{rrrr}
$R$ (bohr) & $A/Z^6$ & $B/Z^6$ & $E_4/Z^6$\\
\hline
1.3 × 10⁻⁴ & 27.33664 & -27.39906 & -0.06242\\
1.30 × 10⁻⁵ & 265.36509 & -265.42759 & -0.06250\\
1.30 × 10⁻⁶ & 2640.47167 & -2640.53417 & -0.06250
\end{tabular}
\end{center}

In the last row $ZR\,B/Z^6$ is −0.2815, against the limit $-9/32=$ −0.2812. In the first row $\alpha^4B$ is −2.36 × 10⁴ hartree, larger in magnitude than the rest energy $1/\alpha^2=$ 1.88 × 10⁴ hartree.

\subsection*{Comparison with the general statement}
The one-ratio model has $\varphi_2=-(Z^2/2)\ln r\,\varphi_0$ at all $r$. For any other $s$ state the cusp condition fixes the same coefficients $-Z^2/2$ and $Z/4$ as $r\to0$. The core makes $A$ and $B$ finite at fixed $R$; their $1/R$ parts cancel in the sum, which tends to the coefficient $-Z^6/16$ of the exact point-charge energy.